\section*{El-Sayed's rule as a cross product of p orbitals}

\section{What symmetry allows}

Spin-orbit coupling acts on the orbital motion through angular momentum, which is an axial vector. Consider two real orbitals on one atom, each made of $p$ functions. The first has components $(a_x,a_y,a_z)$ along $p_x,p_y,p_z$, and the second has components $(b_x,b_y,b_z)$. These triples rotate as ordinary vectors $\mathbf a$ and $\mathbf b$. The matrix element of angular momentum must be a vector, linear in $\mathbf a$ and linear in $\mathbf b$. The nine products $a_\mu b_\nu$ contain one scalar, one vector and one symmetric traceless tensor. The vector is the cross product, so in a spherical atomic field
\begin{equation}
\langle a|\mathbf h|b\rangle=-i\,\zeta\,\mathbf a\times\mathbf b .
\label{cross}
\end{equation}
Symmetry leaves one number open, the energy $\zeta$.

This form contains El-Sayed's rule: crossing between singlet and triplet states tends to be faster when the type of orbital changes, as between ${}^1(n\pi^*)$ and ${}^3(\pi\pi^*)$, than when it does not. A lone pair $n$ in the molecular plane and a $\pi$ orbital on the same atom have perpendicular vectors, and their cross product is as large as it can be. Two $\pi$ orbitals of a planar molecule have parallel vectors on every atom, and each cross product vanishes. Three things remain to be found: which orbital pair enters a given transition, how large $\zeta$ is, and what survives when the one-centre term is zero.

\section{The operator and its strength}

Hartree atomic units are used. The nuclei are fixed, the electron $g$ factor is 2, and the spin-orbit operator is taken to leading order in the fine-structure constant $\alpha$. Its two-electron part is replaced by a screened field around each atom:
\begin{equation}
H=\sum_i \mathbf h(i)\cdot\mathbf s(i),\qquad
\mathbf h=\frac{\alpha^2}{2}\sum_A Z_A\,\xi_A(r_A)\,\mathbf l_A .
\end{equation}
Here $\mathbf l_A=-i\,\mathbf r_A\times\nabla$ is the angular momentum about nucleus $A$. The effective charge $Z_A$ is surrounded by a Gaussian electron cloud that makes the atom neutral. An electron then has potential energy $-Z_A u(r)$ with $u=\mathrm{erfc}(\beta r)/r$. The spin-orbit field is the radial derivative of the potential energy divided by $r$, so $\xi=-u'/r$. Since
\begin{equation}
u'=-\frac{2\beta}{\sqrt\pi}\frac{e^{-\beta^2r^2}}{r}-\frac{\mathrm{erfc}(\beta r)}{r^2},
\end{equation}
the result is
\begin{equation}
\xi=\frac{F(r)}{r^3},\qquad
F=\mathrm{erfc}(\beta r)+\frac{2\beta r}{\sqrt\pi}e^{-\beta^2r^2}.
\end{equation}
Near the nucleus $F\to1$ and the bare charge is felt. Far away $F\to0$, as it must for a neutral atom.

To find the constant in \eqref{cross}, write $p_y=y f(r)$. A rotation does not change $f(r)$, so the derivatives act on the factor $y$ alone:
\begin{equation}
l_z p_y=-i(x\partial_y-y\partial_x)\,y f=-i\,x f=-i\,p_x .
\end{equation}
In the same way $l_zp_x=i\,p_y$ and $l_zp_z=0$. All components are collected in
\begin{equation}
\langle p_\mu|l_k|p_\nu\rangle=-i\,\epsilon_{k\mu\nu}.
\end{equation}
For example, $k=z$, $\mu=y$, $\nu=x$ gives $-i\,\epsilon_{zyx}=+i$, in agreement with $l_zp_x=i\,p_y$. Multiplying by $a_\mu b_\nu$ and summing gives $-i(\mathbf a\times\mathbf b)_k$. The radial factor multiplies every component equally, so for a molecule the one-centre part is
\begin{equation}
\mathbf h_{ab}^{\text{one-centre}}=-i\sum_A\zeta_A\,\mathbf a_A\times\mathbf b_A,
\qquad \zeta_A=\frac{\alpha^2}{2}Z_A\langle\xi\rangle_A .
\label{onecentre}
\end{equation}
``One-centre'' means that both orbital parts and the nucleus belong to the same atom.

\section{Which orbitals meet in a transition}

Let $|0\rangle$ be a closed-shell determinant with occupied orbitals $i,j$ and empty orbitals $a,b$. The singlet and the $M=0$ triplet obtained by one excitation are
\begin{equation}
|{}^{1,3}(ia)\rangle=\frac1{\sqrt2}\left(a^\dagger_\alpha i_\alpha\pm a^\dagger_\beta i_\beta\right)|0\rangle ,
\end{equation}
with the plus sign for the singlet. As subscripts of operators, $\alpha$ and $\beta$ denote spin up and down. Between these states the part of $H$ that contains $s_z$ acts:
\begin{equation}
H_z=\frac12\sum_{pq}h_{pq}\left(p^\dagger_\alpha q_\alpha-p^\dagger_\beta q_\beta\right),
\end{equation}
where $h_{pq}$ is the $z$ component. The parts with $s_x$ and $s_y$ change $M$ and drop out.

Take one spin and let $O=\sum_{pq}h_{pq}p^\dagger q$. The commutators $[O,b^\dagger]=\sum_p h_{pb}p^\dagger$ and $[O,j]=-\sum_q h_{jq}q$ give
\begin{equation}
O\,b^\dagger j|0\rangle=\sum_p h_{pb}\,p^\dagger j|0\rangle-\sum_q h_{jq}\,b^\dagger q|0\rangle+b^\dagger j\,O|0\rangle .
\end{equation}
Project this on $a^\dagger i|0\rangle$. The first sum leaves $\delta_{ij}h_{ab}$ and the second leaves $-\delta_{ab}h_{ji}$. In the last term, $O|0\rangle$ contains $|0\rangle$ times the sum of occupied diagonal elements, plus single excitations that $b^\dagger j$ turns into doubles. The doubles have no overlap with the bra. The diagonal elements vanish for the following reason. The operator $\mathbf h$ is $i$ times a real operator, so its elements between real orbitals are imaginary. It is also Hermitian, so $h_{pq}=-h_{qp}$ and $h_{pp}=0$.

Spin up contributes $\frac1{\sqrt2}\cdot\frac1{\sqrt2}\cdot\frac12=\frac14$ of the projected element. Spin down has one minus sign from the triplet and one from $s_z$, and contributes another $\frac14$. Hence
\begin{equation}
\langle{}^1(ia)|H|{}^3(jb)\rangle=\tfrac12\left(\delta_{ij}h_{ab}-\delta_{ab}h_{ji}\right).
\label{state}
\end{equation}

The transition ${}^1(n\pi^*)\to{}^3(\pi\pi^*)$ has $i=n$, $j=\pi$ and $a=b=\pi^*$. The matrix element \eqref{state} is then $-\frac12h_{\pi n}$. The electron in $\pi^*$ is a spectator, and the hole moves from $n$ to $\pi$. The rotation that drives this crossing is therefore the rotation of $n$ into $\pi$.

The rotation of $n$ into $\pi^*$ has a different task: it connects the ground state with ${}^3(n\pi^*)$. Each spin contributes $\frac12h_{n\pi^*}/\sqrt2$ with the same sign, so
\begin{equation}
\langle0|H|{}^3(n\pi^*)\rangle=\frac{h_{n\pi^*}}{\sqrt2}.
\end{equation}

A singlet looks the same from every spin axis, so the argument can be repeated with the axis along $x$ or $y$. Adding the squares over the three triplet sublevels gives total couplings $\frac12|\mathbf h_{n\pi}|$ and $|\mathbf h_{n\pi^*}|/\sqrt2$. For ${}^1(n\pi^*)$ and ${}^3(n\pi^*)$ with the same two orbitals, \eqref{state} gives $\frac12(h_{\pi^*\pi^*}-h_{nn})=0$. A change of spin needs a change of orbital as well.

\section{Formaldehyde and a carbonyl model}

Place the CO bond of formaldehyde along $z$ and the molecule in the $yz$ plane. The $\pi$ and $\pi^*$ orbitals are built from $p_x$, and $n$ is mainly $p_y$ on oxygen. Under $x\to-x$ the product of $n$ and $\pi$ is odd, which admits $l_y$ and $l_z$. Under $y\to-y$ it is also odd, which admits $l_x$ and $l_z$. The common component is $l_z$.

If $n$ is approximated by $p_y$ on oxygen, then $\mathbf a_O=\hat{\mathbf y}$ and $\mathbf b_O=c_O\hat{\mathbf x}$. Because $\hat{\mathbf y}\times\hat{\mathbf x}=-\hat{\mathbf z}$, equation \eqref{onecentre} gives
\begin{equation}
\mathbf h_{n\pi}\approx i\,\zeta_Oc_O\,\hat{\mathbf z},\qquad
\mathbf h_{n\pi^*}\approx i\,\zeta_Oc_O^*\,\hat{\mathbf z},
\end{equation}
where $c_O$ and $c_O^*$ are the oxygen coefficients in $\pi$ and $\pi^*$. A carbon $p_y$ part in $n$ would add its own cross product.

A two-atom model shows the sizes. Its parameters are round numbers and do not represent a computed formaldehyde molecule. The lighter atom C has a Slater $2p$ exponent of 1.6, effective charge 4 and $\beta=1.0$. The heavier atom O has exponent 2.2, charge 6 and $\beta=1.3$. The bond length is 2.3 bohr. The average field on O is $\langle\xi\rangle_O=2.899$ bohr$^{-3}$, so
\begin{equation}
\zeta_O=\frac{(0.0072974)^2}{2}\times6\times2.899=4.63\times10^{-4}\ \text{hartree}.
\end{equation}

The $\pi$ orbital has weights $0.6:0.8$ on C and O before normalization. With the overlap 0.230 the squared norm is $0.36+0.64+2(0.48)(0.230)=1.221$, and division by its root gives $c_C=0.543$ and $c_O=0.724$. Orthogonality then fixes the $\pi^*$ coefficients as $-0.872$ and $0.729$. The one-centre estimate is
\begin{equation}
|h_{n\pi}|\approx0.724\times4.63\times10^{-4}=3.35\times10^{-4}\ \text{hartree}.
\end{equation}
With all centres included the value is $3.46\times10^{-4}$ hartree, 3\% above the estimate. For $\pi^*$ the estimate $3.38\times10^{-4}$ falls to $3.23\times10^{-4}$ hartree, a decrease of about 4\%.

The opposite signs of these corrections can be traced. Both nuclei lie on the $z$ axis, so $l_z$ is the same operator about either of them. Let it act to the left on $p_y$ of O. Every contribution to $h_{n\pi}$ then becomes $i$ times an integral of $p_x^O$, a positive field, and either $p_x^O$ or $p_x^C$. These functions have the same sign at every point, so all the integrals are positive. The terms with $p_x^C$ carry the factor $c_C$. They add in the bonding orbital, where $c_C$ and $c_O$ have equal signs, and subtract in the antibonding one.

The state couplings are
\begin{align}
V\!\left[{}^1(n\pi^*),{}^3(\pi\pi^*)\right]&=\tfrac12(3.455\times10^{-4})=1.73\times10^{-4}\ \text{hartree},\\
V\!\left[0,{}^3(n\pi^*)\right]&=\frac{3.226\times10^{-4}}{\sqrt2}=2.28\times10^{-4}\ \text{hartree},
\end{align}
or about 38 and 50 cm$^{-1}$. Both come mainly from one rotation of a $p$ orbital on the heavier atom.

\section{Why the planar ring has so little left}

Now let a molecule lie in the $xy$ plane, with $\pi$ orbitals built from $p_z$. Every cross product in \eqref{onecentre} is $\hat{\mathbf z}\times\hat{\mathbf z}=0$. The terms with several centres need a separate argument.

Reflection in the plane leaves the product of two $\pi$ orbitals unchanged and reverses $l_x$ and $l_y$. These components therefore vanish whatever the number of centres. What remains is
\begin{equation}
\langle p_z^A|\,\xi_B\,l_{z,B}\,|p_z^C\rangle .
\end{equation}
If $C=B$, the operator $l_{z,B}$ annihilates the orbital on its right. If $A=B$, it can be moved to the left, because it is Hermitian and commutes with the spherical function $\xi_B$; there it annihilates the other orbital. If $A=C$, the element is diagonal and vanishes by antisymmetry. A nonzero integral thus needs three different atoms: the electron must pass between two atoms while it feels the field of a third.

Take a regular hexagon of C atoms with side 2.6 bohr. The largest three-centre integral belongs to a nucleus and its two neighbours. It is $6.7\times10^{-4}$ bohr$^{-3}$, compared with $\langle\xi\rangle_C=1.09$ bohr$^{-3}$ for a one-centre rotation. Direct quadrature with Slater functions agrees with the Gaussian-basis integral to about 0.1\%.

The ring has a degenerate pair of occupied frontier orbitals, with coefficients proportional to $\cos\theta_A$ and $\sin\theta_A$ at atomic angle $\theta_A$. The empty pair has $\cos2\theta_A$ and $\sin2\theta_A$. For the occupied pair, the two neighbours of an atom at $\theta$ enter through
\begin{equation}
\cos(\theta-60^\circ)\sin(\theta+60^\circ)-\cos(\theta+60^\circ)\sin(\theta-60^\circ)=\sin120^\circ .
\end{equation}
The six atoms contribute equally. With the normalization coefficient 0.526, the neighbour integrals alone would give
\begin{equation}
\frac{\alpha^2}{2}\,4\times6\,(0.526)^2(0.866)(6.72\times10^{-4})=1.0\times10^{-7}\ \text{hartree}.
\end{equation}
The full sum is $\eta_h=6.2\times10^{-8}$ hartree, so the more distant triples oppose the neighbour terms. For the empty pair the full sum is $\eta_e=2.04\times10^{-7}$ hartree.

The excited states of such a ring can mix the four excitations between the two pairs. Let $c_{ia}$ and $d_{ia}$ be the normalized coefficients of a singlet and a triplet. By \eqref{state},
\begin{equation}
V=\frac12\left|\sum_{iab}c_{ia}^*h_{ab}d_{ib}-\sum_{ija}c_{ia}^*h_{ji}d_{ja}\right| .
\end{equation}
Within a pair, $h$ has zero diagonal elements and off-diagonal elements $\pm i\eta$. It exchanges two coefficients, multiplies them by phases, and scales the length of the coefficient vector by $\eta$. The Cauchy--Schwarz inequality then limits the first sum to $\eta_e$ and the second to $\eta_h$:
\begin{equation}
V\le\tfrac12(\eta_h+\eta_e)=1.3\times10^{-7}\ \text{hartree},
\end{equation}
or 0.03 cm$^{-1}$. This limits every mixture of the four excitations; a particular pair of states may couple less.

\section{Direction separated from atomic weight}

The carbonyl coupling is about 1300 times the upper limit for the ring, but the comparison also exchanges C for O. A control removes this difference. Keep the ring and its charges, and place the hole in an in-plane $p$ orbital on one ring atom, pointing away from the centre. This orbital is imposed by hand and is not a calculated lone pair. Its vector is perpendicular to that of the $\pi$ orbital, whose coefficient on the atom is 0.526. With $\zeta_C=1.16\times10^{-4}$ hartree,
\begin{equation}
|\mathbf h|\approx0.526\times1.16\times10^{-4}=6.1\times10^{-5}\ \text{hartree},
\end{equation}
and $6.4\times10^{-5}$ hartree with all centres. Half of the latter is $3.2\times10^{-5}$ hartree, or 7 cm$^{-1}$. On identical atoms, replacing the $\pi$ hole by this in-plane $p$ hole gives a coupling about 240 times the $\pi\pi^*$ limit.

The remaining factor of 5.4 between the carbonyl and the control is mostly atomic. The ratio $\zeta_O/\zeta_C$ is 4.0 and the ratio of the $\pi$ coefficients is 1.4. Their product is 5.5, and the small multi-centre corrections account for the rest.

The angular zero is not the whole reason for the large ratio. If the electron clouds are removed, so that each charge acts unscreened at any distance, the ring limit rises about 60 times, to $8.1\times10^{-6}$ hartree. The control then exceeds it by a factor of only 5.3. At a distance of one ring side the screened field is 0.4\% of the bare one. An unscreened nucleus acts on electron motion between other atoms; a neutral atom hardly does. The rule is strong because two facts work together: parallel $p$ orbitals have no one-centre term, and the spin-orbit field of a neutral atom has a short range. The value 0.03 cm$^{-1}$ and the ratios built on it depend on the assumed cloud and are not predictions for a real ring.

\section{From couplings to rates, and where the rule weakens}

For weak coupling, the golden rule makes the crossing rate proportional to $V^2$ times a density of vibrational states weighted by Franck--Condon factors. If those other factors were equal, the rate of the control would be more than $5\times10^4$ times that of the planar ring. In a molecule they are not equal, and energy gaps can change the order of two rates. The ratio also compares direct couplings at one rigid planar geometry, where the $\pi\pi^*$ coupling has no one-centre term.

Out-of-plane motion shows how delicate the cancellation is. Suppose the motion mixes in-plane character into two $\pi$ orbitals on one atom. Their vectors become $c(\hat{\mathbf z}+\varepsilon\hat{\mathbf t})$ and $c'(\hat{\mathbf z}+\varepsilon'\hat{\mathbf t})$, with $\hat{\mathbf t}$ in the plane. To first order in the mixing,
\begin{equation}
\mathbf a\times\mathbf b=cc'(\varepsilon-\varepsilon')\,\hat{\mathbf t}\times\hat{\mathbf z}.
\end{equation}
If both orbitals tilt together, the one-centre term remains zero. If they tilt differently, this atom contributes at first order. For $cc'=0.25$, the one-atom coupling $\frac12\zeta_C\,cc'|\varepsilon-\varepsilon'|$ reaches the planar limit of $1.3\times10^{-7}$ hartree when $|\varepsilon-\varepsilon'|\approx0.009$. Since $\varepsilon$ is a small tilt angle in radians, a difference of about half a degree between the two tilts on one atom is enough to match the planar limit. In a molecule the vectors from all atoms are added and may partly cancel. Unless they do, a small out-of-plane vibration can open a coupling as large as the planar limit.

The planar zero also belongs to $p$ orbitals. A $\pi$ orbital may contain $d_{xz}$ and $d_{yz}$ functions, and
\begin{equation}
l_z\,d_{xz}=-i(x\partial_y-y\partial_x)\,xz\,g(r)=i\,yz\,g(r)=i\,d_{yz}.
\end{equation}
Two $\pi$ orbitals can then couple on one atom. Both must contain $d$ character, because $l_z$ annihilates $p_z$ and does not turn $d$ functions into $p$ functions. The one-centre term is thus of second order in the $d$ coefficients. There is also a two-centre term of first order, because the $d$ function produced by $l_z$ on one atom can overlap with $p_z$ on a neighbour within the range of the field. The model leaves out both terms, together with the explicit two-electron spin-orbit integrals. Their effect on the small $\pi\pi^*$ number is not calculated here. They do not remove the first-order rotation that couples $n$ to $\pi$.

The values used here, with further digits, are in the numerical output below.

\section*{Calculated quantities}
\begin{verbatim}
Fine-structure constant: 0.00729735
Slater exponents C, O: 1.6, 2.2 bohr^-1
Effective charges C, O: 4.0, 6.0 e
Cloud parameters beta C, O: 1.0, 1.3 bohr^-1
Carbonyl bond length: 2.3 bohr
Ring side: 2.6 bohr
Field factor at one ring side: 3.637e-03
<xi> for C, O: 1.0899, 2.8992 bohr^-3
zeta_C: 1.1608e-04 hartree
zeta_O: 4.6315e-04 hartree
Unnormalized pi weights C, O: 0.6, 0.8
p_x overlap C-O: 0.2302
pi coefficients C, O: 0.5430, 0.7240
pi* coefficients C, O: -0.8724, 0.7292
|h_n,pi| one-centre: 3.3532e-04 hartree
|h_n,pi| all centres: 3.4552e-04 hartree
|h_n,pi*| one-centre: 3.3775e-04 hartree
|h_n,pi*| all centres: 3.2261e-04 hartree
1(n pi*)-3(pi pi*) coupling: 1.7276e-04 hartree = 37.92 cm^-1
S0-3(n pi*) coupling: 2.2812e-04 hartree = 50.07 cm^-1
Largest ring three-centre integral: 6.7209e-04 bohr^-3
Neighbour integral, Gaussian: 6.7209e-04 bohr^-3
Neighbour integral, quadrature: 6.7129e-04 bohr^-3
Ring |h_hole|: 6.1589e-08 hartree
Ring |h_electron|: 2.0431e-07 hartree
Ring pi-pi* coupling bound: 1.3295e-07 hartree = 0.0292 cm^-1
Control pi coefficient on atom 0: 0.5260
Control |h| one-centre: 6.1060e-05 hartree
Control |h| all centres: 6.4203e-05 hartree
Control n-pi coupling: 3.2102e-05 hartree = 7.05 cm^-1
Carbonyl/ring coupling ratio: 1299.4
Control/ring coupling ratio: 241.5
Control/ring squared ratio: 5.830e+04
Unscreened ring coupling bound: 8.0875e-06 hartree
Unscreened control/ring ratio: 5.32
\end{verbatim}
